Non-locality of inductive heating, inferred from a surface impedance

1. Data and task

An argon processing discharge at pressure P = 0.3 Pa and gas temperature T_g = 300 K is driven inductively at ω/2π = 13.56 MHz. Its surface impedance Z = R + iX is the ratio of the tangential electric field to the tangential magnetic field at the plasma boundary. A probe supplies the electron temperature T_e, written in energy units. The readings are made for the exercise and rounded as data are:

R = (0.210 ± 0.005) Ω
X = (1.76 ± 0.02) Ω
T_e = (4.0 ± 0.2) eV

The uncertainties are independent standard deviations. Frequency, pressure and gas temperature are taken as free of error.

Wanted: the electron density n, the collision frequency ν and the non-locality parameter Λ, each with its error.

2. Model and conventions

• A uniform plasma fills x > 0. Ions are at rest, and there is no static magnetic field.
• Electrons have charge −e and mass m. Their unperturbed distribution f₀ is Maxwellian, with thermal speed v_t = (2T_e/m)^(1/2).
• Collisions relax the perturbation of f₀ at a rate ν > 0, independent of velocity.
• Electrons reflect specularly at x = 0.
• The fields E = E_y(x) and H = H_z(x) vary as e^(iωt) and vanish as x → ∞. The response is linear, and the displacement current is dropped.

SI units are used. Abbreviations:

ω_p² = ne²/(ε₀m),  p = ν + iω = Ω e^(iφ),  Ω = (ω² + ν²)^(1/2),  0 < φ < π/2.

Powers of complex numbers are principal values. With J the current density along y, the laws of Faraday and Ampère read E′ = −iωμ₀H and H′ = −J. Hence

E″ = iωμ₀J,  Z = E(0)/H(0) = −iωμ₀E(0)/E′(0).  (1)

By Poynting's theorem the mean power absorbed per unit area is R|H(0)|²/2. At a given boundary field, R measures the heating.

3. Local response and the definition of Λ

Suppose the current follows the field at the same point. The electron momentum balance gives J = σ₀E with σ₀ = ne²/(mp). Then (1) has the solution E ∝ e^(−κx), Re κ > 0, with

κ² = iωμ₀σ₀ = iωω_p²/(c²p),  Z_loc = iωμ₀/κ.  (2)

The field changes, in amplitude and phase together, over the length

δ = 1/|κ| = (c/ω_p)(Ω/ω)^(1/2).

An impulse received a time τ earlier enters the present current with the weight e^(−pτ). Damping and phase rotation together set the memory time 1/|p| = 1/Ω. In that time a thermal electron travels ℓ = v_t/Ω. Define the non-locality parameter as the squared ratio of the two lengths:

Λ = (ℓ/δ)² = v_t² ω_p² ω/[c²(ω² + ν²)^(3/2)].  (3)

4. Impedance at arbitrary Λ

Specular reflection is equivalent to an unbounded plasma with E continued as an even function of x: a reflected electron has the history of one arriving from the mirror half. The magnetic force has no effect on the isotropic f₀, so the perturbation f₁ obeys

(p + v_x ∂/∂x) f₁ = (eE/m) ∂f₀/∂v_y.

Take a Fourier component e^(ikx), form J = −e∫v_y f₁ d³v and integrate by parts in v_y. Let ξ = v_x/v_t, and let ⟨…⟩ be the average with weight e^(−ξ²)/√π. The conductivity is

σ(k) = (ne²/m)⟨1/(p + ikv_tξ)⟩ = σ₀G(u),  u = kv_t/p,

G(u) = ⟨1/(1 + u²ξ²)⟩ = (√π/u) exp(1/u²) erfc(1/u),  Re u > 0.  (4)

For small u, G = 1 − u²/2 + …; for large u, G → √π/u. At the wavenumber k = 1/δ one has |u|² = Λ, so the first correction to the local conductivity has relative modulus Λ/2.

The even field has a kink at x = 0, where its slope jumps by 2E′(0). The transform of (1) is therefore

−(k² + κ²G) E_k = 2E′(0).

Transform back at x = 0:

Z = iωμ₀ (2/π) ∫₀^∞ dk/[k² + κ²G(kv_t/p)].  (5)

Change the variable from k to u. The denominator becomes (p/v_t)²(u² + wG), with

w = (κv_t/p)² = iωω_p²v_t²/(c²p³) = Λ e^(i(π/2 − 3φ)).  (6)

The path is now the ray arg u = −φ. It can be turned onto the positive real axis, as follows. For arg u = −ψ with 0 ≤ ψ ≤ φ, each term 1/[u²(1 + u²ξ²)] has an argument between 2ψ and 4ψ. That sector is narrower than π, so the average G/u² lies in it too. Then wG/u² has an argument between π/2 − 3φ and π/2 + φ, inside (−π, π), and cannot equal −1. The integrand has no pole between the two rays and falls as 1/u². Cauchy's theorem gives

Z = Z_loc h(w),  h(w) = (2/π) √w ∫₀^∞ du/[u² + wG(u)],  (7)

with u real. The departure from the local impedance is thus a function of one complex number w, whose modulus is Λ.

5. The two limits

Small Λ. Expand

1/(u² + wG) = 1/(u² + w) + w(1 − G)/(u² + w)² + …,

1 − G = u²/2 − u⁴⟨ξ⁴/(1 + u²ξ²)⟩.

The first term of the expansion gives h = 1. The piece u²/2 adds w/4. In the remaining piece w can be dropped from the denominator at leading order, and

∫₀^∞ ⟨ξ⁴/(1 + u²ξ²)⟩ du = (π/2)⟨|ξ|³⟩ = √π/2.

So

h = 1 + w/4 − w^(3/2)/√π + ….

For Λ ≪ 1 the impedance tends to its local value. The resistance needs a separate condition when ν ≪ ω. Then arg Z_loc ≈ π/2 − ν/(2ω) and w^(3/2) ≈ iΛ^(3/2). Keeping the leading term of each kind,

R/X ≈ ν/(2ω) + Λ^(3/2)/√π.  (8)

The second term survives as ν → 0: it is collisionless heating. For ν ≪ ω, local conductivity describes the heating if, besides Λ ≪ 1,

Q = 2ωΛ^(3/2)/(√π ν) ≪ 1.  (9)

Large Λ. The integral in (7) is governed by u of order Λ^(1/3), where G ≈ √π/u. With ∫₀^∞ u du/(u³ + β) = 2π/(3√3 β^(1/3)) and β = √π w,

Z → [4/(3√3)] ωμ₀δ_a e^(iπ/3),  δ_a = [c²v_t/(√π ωω_p²)]^(1/3).  (10)

This is the anomalous skin regime. The collision frequency has dropped out, and R/X → 1/√3.

6. First attempt: local inversion

From (2), Z_loc² = iωμ₀mp/(ne²). Set Z_loc equal to the measured R + iX and separate real and imaginary parts:

n_loc = μ₀mω²/[e²(X² − R²)],  ν_loc = 2ωRX/(X² − R²).  (11)

The data give n_loc = 1.06 × 10¹⁷ m⁻³ and ν_loc = 2.06 × 10⁷ s⁻¹.

Two parameters reproduce two readings by construction, so the fit itself is no test of locality. The test comes from T_e. With v_t = 1.19 × 10⁶ m/s, these estimates give Λ = 0.67 and Q = 2.5. Since Q exceeds 1, the local solution violates condition (9).

The anomalous limit does not serve either: the measured R/X = 0.119 is less than half of 1/√3. The data must be inverted with (7).

7. Kinetic inversion

Define the logarithmic slope of h. Differentiating (7) under the integral sign,

g = d ln h/d ln w = 1/2 − w [∫₀^∞ G du/(u² + wG)²] / [∫₀^∞ du/(u² + wG)].

At fixed ω, Z_loc ∝ (p/n)^(1/2) and w ∝ nT_e/p³, while dp = dν. Write a = dn/n, b = dν/ν and t = dT_e/T_e. Then

dZ/Z = A a + B b + g t,  A = g − 1/2,  B = (1/2 − 3g) ν/p.  (12)

Put y = dZ/Z − g t. The complex equation A a + B b = y fixes the two real unknowns. Let a star denote the complex conjugate. Multiply by B* or by A* and take imaginary parts:

a = Im(yB*)/D,  b = −Im(yA*)/D,  D = Im(AB*).  (13)

Use (13) as a Newton step. Hold T_e at its reading, set y = ln(Z_data/Z_model), and replace n by n e^a and ν by ν(1 + b). Start from the local estimates (11).

Step 0: n = 1.060 × 10¹⁷ m⁻³, ν = 2.063 × 10⁷ s⁻¹, |y| = 0.070
Step 1: n = 9.898 × 10¹⁶ m⁻³, ν = 5.955 × 10⁶ s⁻¹, |y| = 0.0063
Step 2: n = 9.993 × 10¹⁶ m⁻³, ν = 6.947 × 10⁶ s⁻¹, |y| = 3.8 × 10⁻⁵
Step 3: n = 9.994 × 10¹⁶ m⁻³, ν = 6.953 × 10⁶ s⁻¹, |y| = 1 × 10⁻⁹

At the last point Re g = 0.0118, Im g = -0.0526 and D = −0.0187. Since D ≠ 0, the inverse function theorem makes the solution locally unique.

8. Propagation of errors

Work to first order in the errors. Changes in the three readings enter (13) through

y = (R/Z)(dR/R) + (iX/Z)(dX/X) − g (dT_e/T_e).

Define the sensitivity S(q, d) = ∂ ln q/∂ ln d of a result q to a datum d, the other data being fixed. Inserting y = R/Z, y = iX/Z and y = −g in (13) gives S(n, d) = a and S(ν, d) = b for d = R, X and T_e in turn.

From (3),

dΛ/Λ = a + t − 3(ν/Ω)² b,  (14)

with t = 1 for d = T_e and t = 0 for the other two. The errors of n and ν stem from the same readings and are correlated. Equation (14) is therefore applied to each datum before any squares are added. For independent data with standard deviations s_d,

(s_q/q)² = Σ_d S(q, d)² (s_d/d)².  (15)

The relative errors of R, X and T_e are 2.4 %, 1.1 % and 5.0 %. The sensitivities, in the order R, X, T_e, and the resulting relative errors are:

n:  0.07,  -2.03,  -0.02;  s_n/n = 2.3 %
ν:  3.11,  -0.30,  -1.41;  s_ν/ν = 10 %
Λ:  0.01,  -2.02,  1.01;  s_Λ/Λ = 5.5 %

Check by scaling. Multiply T_e by λ² and divide n by λ², at fixed ν. Then w is unchanged and Z is multiplied by λ. Hence S(q, R) + S(q, X) + 2S(q, T_e) must equal −2 for n, and 0 for ν and for Λ. The three rows satisfy this to within rounding.

Consequences:

• A relative error in R is amplified in ν, since S(ν, R) > 1.
• S(ν, T_e) is negative. A higher temperature reading assigns more of the measured resistance to thermal motion and less to collisions.
• The temperature reading supplies 83 % of the variance of Λ, more than R and X together.
• As Λ → 0, g → 0. By (12) the impedance loses its dependence on T_e, and (11) suffices for n and ν.
• As Λ → ∞, (10) gives h ∝ w^(1/6), so g → 1/6. Then B and D tend to zero, and the impedance no longer determines ν.

9. Result

n = 9.99 × 10¹⁶ m⁻³ ± 2.3 × 10¹⁵ m⁻³
ν = 7.0 × 10⁶ s⁻¹ ± 7 × 10⁵ s⁻¹
Λ = 0.679 ± 0.038

The two lengths in (3) are ℓ = 1.39 cm and δ = 1.68 cm. The dropped displacement current would add −ω²/c² to κ², a relative change of modulus (ωδ/c)² = 2.3 × 10⁻⁵.

For an ideal gas, n_g = P/(k_B T_g) = 7.24 × 10¹⁹ m⁻³. The collision rate coefficient of the model is then ν/n_g = 9.6 × 10⁻¹⁴ m³/s, with the relative error of ν.

With Λ of order one, the discharge lies between the local and the anomalous regime. The non-local factor has |h| = 0.983 and arg h = -0.078 rad: it changes the modulus of Z little, but turns Z away from the imaginary axis. That turn is larger than the collisional one, (1/2) arctan(ν/ω) = 0.041 rad.

Accordingly the local inversion comes close on the density, n_loc/n = 1.06, and misses the collision frequency, ν_loc/ν = 3.0. The latter offset is 19 times s_ν. With the inferred n and ν, the local formula (2) accounts for 35 % of the absorbed power at a given H(0), less than half.

The readings R and X were made from (7) with the stated T_e and the assumed model parameters n = 1.0 × 10¹⁷ m⁻³ and ν = 7.0 × 10⁶ s⁻¹, and then rounded. The inversion recovers both within one standard deviation.